# Singlet-triplet splitting of two cerium electrons at a ceria vacancy

## Problem

A neutral oxygen vacancy in ceria leaves behind two electrons. Suppose that they occupy 4f orbitals on two equivalent neighbouring cerium sites, labelled 1 and 2. Keep one orbital per site and hold the nuclei fixed. The Hamiltonian is

$$H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},$$

where $t$ is the hopping amplitude, $U>0$ is the cost of placing both electrons on one site, and the energy of one electron on a site is set to zero. Define

$$J=E_{\text{triplet}}-E_{\text{singlet}},$$

with the lowest singlet understood, so that a positive $J$ means a singlet ground state. Find $J$ for $t=0.05$ eV and $U=5$ eV, and decide how far the number can be trusted for real ceria.

The charge state matters. A singly charged vacancy leaves one electron, whose levels are $-t$ and $+t$, each doubly degenerate in spin. A fully ionized vacancy leaves none. Neither has a singlet-triplet splitting.

## First estimate by scaling

Since $t/U=0.01$, the electrons sit mostly one per site. Without hopping, all four spin arrangements of such a pair have the same energy. One hop produces a doubly occupied site, at cost $U$, and a second hop is needed to return to one electron per site. The lowest energy shift therefore contains two factors of $t$ and one energy denominator $U$:

$$|J|\sim\frac{t^2}{U}=\frac{(0.05\ \text{eV})^2}{5\ \text{eV}}=0.5\ \text{meV}.$$

The sign follows from the Pauli principle. Two electrons with parallel spins cannot share the single orbital of a site, so the triplet cannot use this process. The singlet can, and a second-order shift through higher states lowers its energy. Hence $J>0$. Scaling leaves the numerical prefactor open.

## Exact solution of the dimer

Two electrons in four spin orbitals have six states: three triplets and three singlets. To find how hopping acts on them, note that $c^\dagger_{1\sigma}c_{2\sigma}$ replaces a creation operator $c^\dagger_{2\sigma}$ by $c^\dagger_{1\sigma}$ in the same position. With the doubly occupied states

$$|D_i\rangle=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle,$$

the hopping part $H_t$ gives

$$H_t\,c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle=-t\left(|D_1\rangle+|D_2\rangle\right),$$

$$H_t\,c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle=-t\left(c^\dagger_{1\downarrow}c^\dagger_{1\uparrow}+c^\dagger_{2\downarrow}c^\dagger_{2\uparrow}\right)|0\rangle=+t\left(|D_1\rangle+|D_2\rangle\right).$$

The sign changes in the second line because two creation operators must be exchanged to restore the order used in $|D_i\rangle$.

**Triplet.** The triplet with zero spin projection is the sum of the two arrangements divided by $\sqrt2$. The two results cancel. For parallel spins, hopping produces $c^\dagger_{i\sigma}c^\dagger_{i\sigma}=0$. All three triplets therefore have

$$E_{\text{triplet}}=0.$$

**Singlets.** The covalent singlet is the difference,

$$|s\rangle=\frac{1}{\sqrt2}\left(c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}\right)|0\rangle.$$

Now the two results add. With $|\pm\rangle=(|D_1\rangle\pm|D_2\rangle)/\sqrt2$,

$$H_t|s\rangle=-\frac{2t}{\sqrt2}\left(|D_1\rangle+|D_2\rangle\right)=-2t\,|+\rangle.$$

The state $|-\rangle$ is not reached and, since $H$ is Hermitian, stays at energy $U$. The other two singlets form the matrix

$$\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix}.$$

Its eigenvalues satisfy

$$(-E)(U-E)-4t^2=E^2-UE-4t^2=0,$$

so that

$$E=\frac{U\pm\sqrt{U^2+16t^2}}{2}.$$

The lower root is negative and belongs to the ground state. Subtracting it from the triplet energy, which is zero, gives

$$\boxed{J=\frac{\sqrt{U^2+16t^2}-U}{2}}$$

For the given values, $16t^2=0.04\ \text{eV}^2$ and $U^2+16t^2=25.04\ \text{eV}^2$. The root is $5.0039984$ eV, and

$$J=\frac{5.0039984-5}{2}\ \text{eV}=2.00\ \text{meV},$$

which corresponds to $J/k=23.2$ K.

**Ionic weight.** Write the ground state as $a|s\rangle+b|+\rangle$. The first row of the eigenvalue equation, with $E=-J$, reads $-2tb=-Ja$, so $b/a=J/(2t)$. The probability of finding both electrons on one site is

$$w=\frac{b^2}{a^2+b^2}=\frac{J^2}{J^2+4t^2}.$$

The eigenvalue equation at $E=-J$ gives $4t^2=J^2+UJ$. Therefore

$$w=\frac{J}{2J+U}=\frac{J}{\sqrt{U^2+16t^2}},$$

which is 0.04 percent here. The four lowest states are thus almost purely those of two localized spins. Their energies are reproduced by

$$H_{\text{spin}}=J\left(\mathbf S_1\cdot\mathbf S_2-\tfrac14\right),$$

because $\mathbf S_1\cdot\mathbf S_2$ equals $-\tfrac34$ in the singlet and $\tfrac14$ in the triplet.

## Comparison of the two

For $t\ll U$, set $x=16t^2/U^2$ and use $\sqrt{1+x}=1+x/2-x^2/8+\dots$:

$$J=\frac U2\left(\frac x2-\frac{x^2}{8}+\dots\right)=\frac{4t^2}{U}-\frac{16t^4}{U^3}+\dots$$

Scaling gave the correct sign and the correct powers of $t$ and $U$, but 0.5 meV instead of 2.0 meV. The missing factor of 4 is the square of the 2 in the matrix element $-2t$. It can be traced in two parts. The amplitude from $|s\rangle$ to each doubly occupied state is $-\sqrt2\,t$, since both spin arrangements contribute in phase, and its square is $2t^2$. There are two such states, which gives $4t^2$.

With the prefactor included, the leading term is 2.0000 meV. It exceeds the exact dimer result by 0.80 µeV, or 0.04 percent of $J$, in agreement with the next term of the series.

The opposite limit shows where the scaling estimate fails. As $U\to0$, $t^2/U$ diverges, whereas the exact formula gives $J\to2t$. In that limit the singlet has both electrons in the bonding orbital, with energy $-2t$. The triplet has one bonding and one antibonding electron, with energy $-t+t=0$. The change of regime occurs around $U\approx4t$, where the two terms under the root are equal. The present dimer, with $U=100t$, is far on the localized side.

## What spin means for cerium

Spin-orbit coupling splits the 4f level of Ce$^{3+}$ by roughly 0.28 eV, about 140 times $J$. Electron spin alone is then not a good label. If the lowest level on each site is a well-separated Kramers doublet, its two states can play the role of up and down. This condition is not assured in ceria. With eight oxygen neighbours in cubic symmetry, the $j=5/2$ level splits into a doublet and a quartet, and the quartet lies lowest. Removing one oxygen splits the quartet, but possibly by only a few tens of meV. What follows holds only if the condition is met. Hopping between the doublets becomes a $2\times2$ matrix $T$, which may rotate this pseudospin.

The dimer formula survives this change. Write $T=a_0+i\,\mathbf a\cdot\boldsymbol\sigma$. In a basis of Kramers partners, time-reversal symmetry requires $\sigma_yT^*\sigma_y=T$. Since $\sigma_y\boldsymbol\sigma^*\sigma_y=-\boldsymbol\sigma$, the left side is $a_0^*+i\,\mathbf a^*\cdot\boldsymbol\sigma$, so $a_0$ and $\mathbf a$ are real. Then

$$TT^\dagger=a_0^2+\mathbf a^2\equiv t^2,$$

and $T=tR$ with $R$ unitary. Redefining the doublet on site 2 by $\tilde c_2=Rc_2$ removes $R$ from the hopping. The repulsion is unchanged, because $n_\uparrow n_\downarrow=n(n-1)/2$ depends on the total occupation $n$ of the site alone. Within one doublet per site, the threefold degeneracy and the formula for $J$ therefore remain, with singlet and triplet referring to pseudospin.

## Interactions left out

**Repulsion and exchange between sites.** Let $V$ be the repulsion between electrons on different sites and $K$ the direct exchange integral for real orbitals. The covalent singlet has a symmetric spatial function and energy $V+K$; the triplet has an antisymmetric one and energy $V-K$. The same integral $K$ transfers a pair between the sites, so $|+\rangle$ has energy $U+K$. The coupling remains $-2t$ if interaction-assisted hopping is neglected. The lower singlet energy is

$$E_{\text{singlet}}=K+\frac{U+V-\sqrt{(U-V)^2+16t^2}}{2},$$

and hence

$$J=\frac{\sqrt{(U-V)^2+16t^2}-(U-V)}{2}-2K.$$

A rough Ce–Ce distance $r=0.38$ nm and electronic dielectric constant $\varepsilon=6$ give $V=e^2/(4\pi\varepsilon_0\varepsilon r)=0.63$ eV. With $K=0$, this raises $J$ to 2.29 meV, by 14 percent. Continuum screening over one interatomic distance is itself a crude approximation. With $V=0$, a direct exchange of $K=1.0$ meV is enough to cancel the splitting.

**Unequal sites.** If the site energies differ by $\Delta<U$, the two ionic states cost $U-\Delta$ and $U+\Delta$. For $t\ll U-\Delta$, second-order perturbation theory gives

$$J\simeq\frac{2t^2}{U-\Delta}+\frac{2t^2}{U+\Delta}=\frac{4t^2U}{U^2-\Delta^2}.$$

An offset of 0.3 eV changes $J$ by 0.36 percent.

**A second orbital.** Add to each site an orbital at energy $D$, reached from the other site's lower orbital with amplitude $t'$. An electron that hops into it meets the other electron in a different orbital, so parallel spins are allowed. With interorbital repulsion $U'$ and Hund exchange $J_H$, the intermediate triplet costs $U'+D-J_H$ and the singlet $U'+D+J_H$. Hops in both directions favour the triplet by

$$2t'^2\left(\frac{1}{U'+D-J_H}-\frac{1}{U'+D+J_H}\right).$$

Take $t'=t$, $D=0.1$ eV, $J_H=0.7$ eV and $U'=U-2J_H=3.6$ eV as rough inputs, and neglect hopping between the two upper orbitals. The denominators are 3.0 and 4.4 eV, and the term is 0.53 meV. Hund exchange also mixes the two doubly occupied configurations of a site, which raises the singlet's own gain slightly, to 2.04 meV. Second order thus gives $J=1.51$ meV. Diagonalizing this two-orbital model gives 1.53 meV, 24 percent below the one-orbital result; the small difference from 1.51 meV comes from higher orders in the hopping. At that order the neglected hopping between the two upper orbitals also enters: a value of $\pm0.05$ eV moves the result to between 1.46 and 1.58 meV. This estimate uses pure spin. Spin-orbit coupling, which is not small compared with $D$, mixes the orbitals and, together with Hund exchange, can split the threefold level. The 24 percent therefore belongs to the spin-only model and is not a value for Ce$^{3+}$.

## Reading the result for ceria

The value $U=5$ eV is of the rough size used for Ce 4f electrons in DFT+U calculations, and $t=0.05$ eV is a plausible order of magnitude for hopping between compact f orbitals. For Ce$^{3+}$, however, the $t$ that enters $J$ is this hopping projected onto the lowest doublet of each site. The projection cannot exceed the largest orbital hopping and may be far smaller. The hopping is the more delicate input: at fixed $U$, doubling it makes $J$ about four times larger. The assumption of one orbital per site is the one that a real 4f shell breaks most clearly. A single extra orbital already removes about a quarter of $J$ in the estimate above, and the full shell offers more, so even the sign for a real vacancy is not settled by this dimer. Temperature limits its relevance further. Within the one-orbital dimer, the singlet population is $1/(1+3e^{-J/kT})$, which is 0.265 at 300 K and 0.254 at 1000 K, close to the value $1/4$ for four equally populated states. At 1000 K, a level at $D=0.1$ eV has a Boltzmann factor of 0.31, so one doublet per site no longer suffices, and the share of the lowest singlet falls well below these values. A second doublet only a few tens of meV up would already be populated at 300 K. The electrons may also move away from the vacancy, which the model excludes. The splitting of 2 meV is therefore the result of the one-orbital dimer and a rough scale for the coupling of a localized pair only if the hopping between the lowest doublets is really near 0.05 eV. It does not predict the size or the sign of the splitting in real ceria, at low temperature or at operating temperature. The numerical output lists the values used here.

## Calculated quantities

```
hopping t = 0.05 eV
on-site repulsion U = 5.0 eV
root sqrt(U^2+16t^2) = 5.0039984 eV
singlet ground energy = -1.9992 meV
triplet energy = 0.0000 meV
odd ionic singlet energy = 5.000000 eV
even ionic singlet energy = 5.001999 eV
splitting J = 1.9992 meV
J/k = 23.20 K
estimate 4t^2/U = 2.0000 meV
estimate minus J = 0.799 microeV
relative excess of estimate = 0.0400 percent
ionic weight of ground state = 0.0400 percent
direct exchange K that cancels J = 0.9996 meV
rough Ce-Ce distance = 0.38 nm
rough electronic dielectric constant = 6
estimated intersite repulsion V = 0.632 eV
J with V = 2.288 meV
change of J due to V = 14.4 percent
rough site offset = 0.3 eV
J with site offset = 2.006 meV
change due to offset = 0.36 percent
rough crystal-field energy D = 0.1 eV
rough Hund exchange JH = 0.7 eV
interorbital repulsion U' = 3.6 eV
extra-orbital hopping t' = 0.05 eV
second-order antiferro term = 2.038 meV
second-order ferro term = 0.530 meV
second-order two-orbital J = 1.508 meV
diagonalized two-orbital J = 1.527 meV
change due to extra orbital = -23.6 percent
rough spin-orbit splitting = 0.28 eV
spin-orbit splitting / J = 140
kT at 300 K = 25.85 meV
singlet population at 300 K = 0.2648
exp(-D/kT) at 300 K = 0.021
kT at 1000 K = 86.17 meV
singlet population at 1000 K = 0.2544
exp(-D/kT) at 1000 K = 0.313
```
